\section*{Ground energies of circular and square quantum wires of equal area}

\section*{Problem}

An electron with isotropic effective mass $m$ moves in a long straight wire. Its potential energy is zero inside the wire and infinite outside. The cross-section has area $A$ and is either a circle or a square. All energies are measured from the band edge, and the motion along the wire is at rest.

\begin{enumerate}
\item Find the ground energy for each shape, prove that it is the lowest level, and show that at equal $A$ the circle lies 8 percent below the square. Obtain the number without a table of Bessel zeros.
\item Explain the sign of the difference. What happens if the two wires have equal width instead of equal area?
\item Evaluate the result for an InGaAs-like channel with $m=0.04\,m_0$, where $m_0$ is the free-electron mass, and $A=100\ \mathrm{nm^2}$ at 300 K. What change in the side of the square removes the difference?
\item Estimate how nonparabolicity, a finite barrier and space charge affect the answer.
\item Does the circle remain lower if the mass is anisotropic, with its principal axes along the edges of the square?
\end{enumerate}

\section*{Solution}

\subsection*{1. The two ground energies}

Let $z$ run along the wire. Inserting $\Psi=\psi(x,y)e^{ik_zz}$ into the Schr\"odinger equation adds $\hbar^2k_z^2/(2m)$ to the transverse energy. With $k_z=0$ there remains
\begin{equation}
-\nabla^2\psi=k^2\psi,\qquad \psi=0\ \text{on the wall},\qquad E=\frac{\hbar^2k^2}{2m},
\label{eq:helm}
\end{equation}
where $\nabla$ acts in the cross-section.

\paragraph{A positive solution is the ground state.}
Let $\varphi$ solve \eqref{eq:helm} and be positive inside the wire. Write a real trial function as $\psi=\varphi f$. Then
\begin{equation}
|\nabla\psi|^2=\varphi^2|\nabla f|^2+2\varphi f\,\nabla\varphi\cdot\nabla f+f^2|\nabla\varphi|^2 .
\end{equation}
The last two terms appear in the divergence
\begin{align}
\nabla\cdot(f^2\varphi\nabla\varphi)
&=2f\varphi\,\nabla f\cdot\nabla\varphi+f^2|\nabla\varphi|^2+f^2\varphi\nabla^2\varphi\nonumber\\
&=2f\varphi\,\nabla f\cdot\nabla\varphi+f^2|\nabla\varphi|^2-k^2\psi^2 .
\end{align}
Substitute this and integrate over the cross-section. If $\psi$ vanishes in a thin layer next to the wall, the divergence integrates to zero, and
\begin{equation}
\int|\nabla\psi|^2\,dA-k^2\int\psi^2\,dA=\int\varphi^2|\nabla f|^2\,dA\ge0 .
\label{eq:ground}
\end{equation}
Functions of this kind approximate every admissible trial function, in both norm and kinetic energy, so the inequality holds for all of them. For a complex function it applies to the real and imaginary parts separately. No state therefore has a transverse energy below $\hbar^2k^2/(2m)$, and $\varphi$ attains this value.

\paragraph{Square.}
Let the side be $a$ and put the origin at the centre. The function
\begin{equation}
\varphi=\cos\frac{\pi x}{a}\cos\frac{\pi y}{a}
\end{equation}
vanishes at $x=\pm a/2$ and $y=\pm a/2$ and is positive inside. Each second derivative contributes $\pi^2/a^2$ to $k^2$. With $a^2=A$,
\begin{equation}
k^2=\frac{2\pi^2}{a^2},\qquad E_{\rm sq}=\frac{\pi^2\hbar^2}{mA}.
\label{eq:square}
\end{equation}

\paragraph{Circle.}
Let the radius be $R$. A solution without angular dependence obeys
\begin{equation}
\varphi''+\frac1r\varphi'+k^2\varphi=0 .
\end{equation}
Try $\varphi=\sum_n c_nr^{2n}$ with $c_0=1$. The first two terms turn $c_nr^{2n}$ into $[2n(2n-1)+2n]c_nr^{2n-2}=4n^2c_nr^{2n-2}$. Collecting the coefficient of $r^{2n-2}$ gives
\begin{equation}
4n^2c_n+k^2c_{n-1}=0
\quad\Rightarrow\quad
c_n=\frac{(-k^2/4)^n}{(n!)^2}.
\end{equation}
This series is the Bessel function $J_0(kr)$. The second radial solution diverges logarithmically at $r=0$. Its Laplacian contains a point source there, so it does not solve \eqref{eq:helm} and is discarded.

Let $j$ be the first positive zero of $J_0$. Setting $kR=j$ makes $\varphi$ vanish at the wall and stay positive inside, so by \eqref{eq:ground} this is the ground state. Since $R^2=A/\pi$,
\begin{equation}
E_{\rm ci}=\frac{\hbar^2j^2}{2mR^2}=\frac{\pi j^2\hbar^2}{2mA}.
\label{eq:circle}
\end{equation}

\paragraph{The zero and the ratio.}
With $s=(kr)^2/4$ the series becomes
\begin{equation}
F(s)=1-s+\frac{s^2}{4}-\frac{s^3}{36}+\frac{s^4}{576}-\frac{s^5}{14400}+\frac{s^6}{518400}-\cdots .
\end{equation}
Its derivative is $F'(s)=-1+s/2-s^2/12+\cdots$. The ratio of successive terms has magnitude $s/[n(n+1)]$ with $n\ge1$, which is below one for $0<s<2$. The terms alternate and shrink, so $F'(s)<-1+s/2<0$. As $F$ falls steadily from $F(0)=1$, it has at most one zero in this interval.

Summing through $s^6$ gives $0.0003445$ at $s=1.445$ and $-0.0000874$ at $s=1.446$. The remainder of the alternating series is smaller than the next term, $s^7/(7!)^2$, which is about $5\times10^{-7}$. Neither sign can change, and the first zero lies between these two points. Refining the root numerically gives $s=1.445796$, hence $j=2\sqrt s=2.4048$ and $j^2=5.7832$.

Dividing \eqref{eq:circle} by \eqref{eq:square} cancels $\hbar$, $m$ and $A$:
\begin{equation}
\frac{E_{\rm ci}}{E_{\rm sq}}=\frac{\pi j^2}{2}\,\frac1{\pi^2}=\frac{j^2}{2\pi}=\frac{2s}{\pi}=0.9204 .
\label{eq:ratio}
\end{equation}
The bracket on $s$ alone confines the ratio to between $0.919$ and $0.921$. The circle is 7.96 percent below the square, relative to the square. Relative to the circle, the same difference puts the square 8.65 percent higher.

\subsection*{2. Why the circle is lower}

Consider a small outward displacement $\delta n$ of the wall. Let $\varphi$ be the old normalized ground state, with wave number $k$, and $\varphi'$ the new one, with wave number $k'$. Green's identity over the old cross-section gives
\begin{equation}
(k'^2-k^2)\int\varphi\varphi'\,dA=\oint\varphi'\,\partial_n\varphi\,dl ,
\end{equation}
because $\varphi=0$ on the old wall. The new function reaches zero a distance $\delta n$ further out, so on the old wall $\varphi'\simeq-\delta n\,\partial_n\varphi$. To first order the integral on the left is one, and
\begin{equation}
\delta(k^2)=-\oint\delta n\,(\partial_n\varphi)^2\,dl .
\label{eq:wall}
\end{equation}
With the functions continued smoothly across the wall, the same expression holds for a small inward displacement, where $\delta n<0$.

On the side $x=a/2$ of the square, $(\partial_n\varphi)^2$ is proportional to $\cos^2(\pi y/a)$. It is largest at the middle of the side and vanishes at the corners. Taking area from near the corners and adding it at the middle of the sides therefore lowers the energy to first order. This is the direction of the change from square to circle. The full change is not small, and its size comes from \eqref{eq:ratio}.

The condition of equal area matters. If the diameter of the circle equals the side $a$ of the square, then $R=a/2$ and
\begin{equation}
\frac{E_{\rm ci}}{E_{\rm sq}}=\frac{4j^2/a^2}{2\pi^2/a^2}=\frac{2j^2}{\pi^2}=1.17 .
\end{equation}
Now the circle is higher by about 17 percent. It fits inside the square and has less area.

\subsection*{3. An InGaAs-like channel}

The square has side $a=10$ nm and the circle has radius $R=5.642$ nm. With $\hbar^2/m_0=0.07620\ \mathrm{eV\,nm^2}$,
\begin{align}
E_{\rm sq}&=\frac{9.8696\times0.07620}{0.04\times100}\ \mathrm{eV}=188.0\ \mathrm{meV},\\
E_{\rm ci}&=0.9204\,E_{\rm sq}=173.1\ \mathrm{meV}.
\end{align}
The difference is $\Delta=15.0$ meV, while $k_BT=25.9$ meV.

Since $E\propto1/A$, a square has the energy of this circle when its side is
\begin{equation}
a'=\frac{a}{\sqrt{0.9204}}=10.42\ \mathrm{nm}.
\end{equation}
Within the hard-wall model, an increase of 0.42 nm in the side thus cancels the effect of shape. A measured difference between two such wires can be assigned to shape only if their areas are known to much better than 8 percent.

The energy difference changes the carrier density when the Fermi level $\mu$ is fixed relative to the same band edge. In the nondegenerate limit the density per length in the lowest subband is
\begin{equation}
n\propto\int e^{-(E+\hbar^2k_z^2/2m-\mu)/k_BT}\,dk_z\propto e^{-E/k_BT},
\end{equation}
where the axial mass is the same in both wires. The circular wire then holds $e^{\Delta/k_BT}=1.78$ times as many electrons per length.

Higher subbands do not disturb this estimate. The next level of the square has $k^2=5\pi^2/a^2$ and lies 282 meV above the ground level. In the circle the next level belongs to the first zero of $J_1$ and lies 266 meV above, with a Boltzmann factor of about $3\times10^{-5}$.

Degeneracy does set a limit. For one valley with two spins, the density at zero temperature is $n=2k_F/\pi$, so the Fermi energy above the subband edge is $\hbar^2(\pi n/2)^2/(2m)$. At $n=10^6\ \mathrm{cm^{-1}}$ this is 23.5 meV, close to $k_BT$. The factor 1.78 applies at densities well below this one, and only within the hard-wall parabolic model. A smaller energy difference, as found in the next section, brings the factor closer to one.

\subsection*{4. What the simple model leaves out}

The mass used above, and the gap, permittivity and barrier used below, are rough typical values for an InGaAs-like channel with an oxide around it. Each correction is estimated separately.

\paragraph{Nonparabolicity.}
In a two-band model with gap $E_g$ and coupling $Pk$, the conduction energy obeys $E(E+E_g)=P^2k^2$. At small $k$ this must reduce to $E=\hbar^2k^2/(2m)$, so $P^2=E_g\hbar^2/(2m)$. Write $\varepsilon=\hbar^2k^2/(2m)$ for the parabolic energy. Then
\begin{equation}
E\left(1+\frac{E}{E_g}\right)=\varepsilon,\qquad
E=\frac{E_g}{2}\left(\sqrt{1+\frac{4\varepsilon}{E_g}}-1\right).
\end{equation}
Keeping the hard-wall values of $k^2$ and taking $E_g=0.75$ eV gives 155.7 meV for the square and 145.0 meV for the circle. The difference falls to 10.7 meV, or 6.9 percent of the square's energy. The percentage shrinks because
\begin{equation}
\frac{E}{\varepsilon}=\frac{2}{1+\sqrt{1+4\varepsilon/E_g}}
\end{equation}
decreases with $\varepsilon$, so the higher level is reduced by the larger factor.

\paragraph{Finite barrier.}
Let the barrier have height $V_0=2$ eV and mass $m_b=0.2\,m_0$, with $\psi$ and $\partial_n\psi/m$ continuous at the wall, each side using its own mass. For the circle, $J_0(kr)$ inside joins the decaying Bessel function $K_0(\kappa r)$ outside:
\begin{equation}
\frac{k}{m}\frac{J_1(kR)}{J_0(kR)}=\frac{\kappa}{m_b}\frac{K_1(\kappa R)}{K_0(\kappa R)},\qquad
\kappa^2=\frac{2m_b(V_0-E)}{\hbar^2}.
\end{equation}
Its lowest root is $E=104.9$ meV. The square is no longer separable, and a finite-element solution gives 111.0 meV. The difference is about 6 meV, a little over 5 percent.

The absolute energies fall by about 40 percent, which makes this the largest of the corrections estimated here. Their size depends strongly on the assumed barrier mass: the square's energy falls by 23 percent for $m_b=m$ and by 53 percent for $m_b=0.5\,m_0$. When the length $b$ defined below is small against the width, the effect on the ratio can be derived. Near a flat wall the outside function decays as $e^{-\kappa\xi}$, where $\xi$ is the distance from the wall. Continuity of $\partial_n\psi/m$ then makes the inside function extrapolate to zero a distance $b=m_b/(m\kappa)$ beyond the wall. To first order in $b$, the hard wall moves outward by $b$:
\begin{equation}
\frac{\delta E_{\rm sq}}{E_{\rm sq}}=-\frac{4b}{a},\qquad
\frac{\delta E_{\rm ci}}{E_{\rm ci}}=-\frac{2b}{R}=-\frac{2\sqrt\pi\,b}{a}.
\end{equation}
These follow from $k^2\propto(a+2b)^{-2}$ and $k^2\propto(R+b)^{-2}$. Since $4>2\sqrt\pi$, the square is lowered by the larger fraction and the relative difference shrinks. In the present wire the decay length $1/\kappa$ is only 0.32 nm and about 1 percent of the probability lies in the barrier, but the mass ratio $m_b/m=5$ makes $b=1.6$ nm, which is not small against $R$. The argument therefore gives the direction for small $b$ only, while the numbers come from the full solutions. The relative difference does not keep shrinking as $b$ grows: for $m_b=0.5\,m_0$ it is about 6 percent.

\paragraph{Space charge.}
Suppose the electrons fill the circular wire uniformly with line density $n$, and let $\epsilon$ be its permittivity. Gauss's law gives a field of magnitude $enr/(2\pi\epsilon R^2)$. The electron's potential energy is therefore higher at the centre than at the surface by
\begin{equation}
\int_0^R\frac{e^2nr}{2\pi\epsilon R^2}\,dr=\frac{e^2n}{4\pi\epsilon}.
\end{equation}
For relative permittivity 14 and $n=10^6\ \mathrm{cm^{-1}}$ this is 10.3 meV. Electrons in the hard-wall ground state, with density proportional to $J_0^2(jr/R)$, sit closer to the axis, and the same Gauss's-law integral then gives twice this value, $e^2n/(2\pi\epsilon)=20.6$ meV. The variation inside one wire is comparable to $\Delta$. Part of its effect is common to both shapes. The remainder, which is what matters for the comparison, was not calculated.

With the parameters used here, nonparabolicity and the finite barrier each lower the hard-wall energies of 173 and 188 meV. In the two quantum corrections computed here the circle remains lower, but by 6 to 11 meV instead of 15 meV. Their combined effect was not calculated. Interface roughness, alloy disorder, strain and image charges are also absent.

\subsection*{5. Anisotropic mass}

Let the masses be $m_x$ and $m_y$ along the edges of the square. The square remains separable:
\begin{equation}
E_{\rm sq}=\frac{\pi^2\hbar^2}{2A}\left(\frac1{m_x}+\frac1{m_y}\right).
\end{equation}
For the circle, use the normalized isotropic ground state $\varphi\propto J_0(jr/R)$ as a trial function. By symmetry the integrals of $(\partial_x\varphi)^2$ and $(\partial_y\varphi)^2$ are equal. Their sum is $j^2/R^2$, so each is $j^2/(2R^2)$. The variational principle then gives
\begin{equation}
E_{\rm ci}\le\frac{\hbar^2}{2}\,\frac{j^2}{2R^2}\left(\frac1{m_x}+\frac1{m_y}\right)
=\frac{\pi j^2\hbar^2}{4A}\left(\frac1{m_x}+\frac1{m_y}\right).
\end{equation}
Dividing by $E_{\rm sq}$,
\begin{equation}
\frac{E_{\rm ci}}{E_{\rm sq}}\le\frac{j^2}{2\pi}=0.9204 .
\end{equation}
For this orientation and hard walls, the circle is at least 7.96 percent lower, whatever the two masses.

A silicon valley whose long axis lies in the cross-section, along an edge of the square, has roughly $m_x=0.19\,m_0$ and $m_y=0.92\,m_0$. A variational calculation with polynomials that vanish on the circle gives a ratio of 0.905, so the circle is 9.5 percent lower. The isotropic figure of 8 percent therefore does not carry over to this valley. A square rotated relative to the mass axes has coupled $x$ and $y$ motion, and the bound above does not apply to it. The order can then reverse: for the same valley and a square turned by $45^\circ$, the ratio is about 1.01 and the square is slightly lower.
